**Probability beyond the classical turning points of hydrogen 1s, 2s and 2p**

For \(H = -\nabla^2/2 - 1/r\) in atomic units, with \(E_n = -1/(2n^2)\), \(u(r)\) the radial function times \(r\), and \(P(R) = \int_R^\infty u^2dr\), the results are \(P_{1s}(2) = 13e^{-4}\), \(P_{2s}(8) = 553e^{-8}\) and \(P_{2p}(8) = 297e^{-8}\) at the energy limit \(r = 2n^2\). For 2p the radial turning points are \(r_\pm = 4 \pm 2\sqrt2\), with \(P(r_\pm) = (89 \pm 182\sqrt2/3)e^{-r_\pm}\). The program asserts the closed tail formulas against high-precision radial quadrature and against quadrature of Cartesian wave functions (including \(m = 0\) and \(m = 1\)), and it asserts the radial functions against the radial equation and library functions. It asserts the turning points against zeros of \(u''\), zeros of \(-\nabla^2\psi/(2\psi)\) and integrated Newtonian orbits, and the energies, turning points and probabilities against finite-difference diagonalization, also for charge \(Z = 3\) and mass \(\mu = 0.7\). It further asserts that for 1s outside \(r = 2\) the Laplacian and gradient kinetic densities integrate to \(-\tfrac32e^{-4}\) and \(+\tfrac{13}{2}e^{-4}\), while both give \(1/2\) over all space. The output shows probabilities 0.2381, 0.1855 and 0.0996 beyond 1.0584, 4.2334 and 4.2334 Å, and for 2p 0.1892 beyond \(r_+\) = 3.6134 Å plus 0.0070 inside \(r_-\) = 0.6200 Å.

## Numerical check

```python
# Hydrogen (H = -Laplacian/2 - 1/r, atomic units): probability beyond classical turning points.
# u(r) = r * radial function, P(R) = probability of r > R, E_n = -1/(2 n^2).
# Energy limit r = 2 n^2 (E = V); radial turning points solve E = -1/r + l(l+1)/(2 r^2).
# Claims: P_1s(2) = 13 e^-4, P_2s(8) = 553 e^-8, P_2p(8) = 297 e^-8,
# 2p radial points r+- = 4 +- 2 sqrt2 with P(r+-) = (89 +- 182 sqrt2/3) exp(-r+-).
import numpy as np, sympy as sp, mpmath as mp
from math import exp, sqrt, factorial, pi, sin, cos
from scipy.constants import physical_constants as pc, m_e, m_p
from scipy.integrate import quad, dblquad, solve_ivp, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from sympy.physics.hydrogen import R_nl

a0 = pc['Bohr radius'][0] * 1e10
Ha = pc['Hartree energy in eV'][0]
mp.mp.dps = 25
nl = {'1s': (1, 0), '2s': (2, 0), '2p': (2, 1)}
terms = {'1s': lambda R: [1, 2*R, 2*R**2],
         '2s': lambda R: [1, R, R**2/2, R**4/8],
         '2p': lambda R: [1, R, R**2/2, R**3/6, R**4/24]}
def P(s, R):
    return exp(-2*R/nl[s][0]) * sum(terms[s](R))
rm, rp = 4 - 2*sqrt(2), 4 + 2*sqrt(2)

# tail integral of r^k exp(-r)
for k in range(5):
    for R in (0.3, 2.0, 8.0):
        num = float(mp.quad(lambda t: t**k*mp.exp(-t), [R, R+10, R+40, mp.inf]))
        form = factorial(k)*exp(-R)*sum(R**j/factorial(j) for j in range(k+1))
        assert abs(num/form - 1) < 1e-12

# radial functions, closed tails, inflection points, mean radii
r = sp.symbols('r', positive=True)
u = {'1s': 2*r*sp.exp(-r), '2s': r*(2-r)*sp.exp(-r/2)/sp.sqrt(8),
     '2p': r**2*sp.exp(-r/2)/sp.sqrt(24)}
dens = {s: sp.lambdify(r, u[s]**2, 'mpmath') for s in u}
def tail(s, R):
    return float(mp.quad(dens[s], [R, R+5, R+20, R+60, mp.inf]))
mean = {}
for s, (n, l) in nl.items():
    resid = sp.diff(u[s], r, 2) - 2*(-1/r + l*(l+1)/(2*r**2) + sp.Rational(1, 2*n*n))*u[s]
    for v in (sp.Rational(1, 3), 3, 9):
        assert abs(sp.N((u[s]**2 - (r*R_nl(n, l, r, 1))**2).subs(r, v))) < 1e-12
        assert abs(sp.N(resid.subs(r, v))) < 1e-12
    for R in (0.0, 0.7, 2.0, 5.0, 8.0, 12.0):
        assert abs(tail(s, R) - P(s, R)) < 1e-13
    mean[s] = float(mp.quad(lambda t: t*dens[s](t), [0, 5, 20, 60, mp.inf]))
assert abs(mean['2s'] - 6) < 1e-12 and abs(mean['2p'] - 5) < 1e-12
for s, R, c in (('1s', 2, 13*exp(-4)), ('2s', 8, 553*exp(-8)), ('2p', 8, 297*exp(-8)),
                ('2p', rp, (89 + 182*sqrt(2)/3)*exp(-rp)),
                ('2p', rm, (89 - 182*sqrt(2)/3)*exp(-rm)),
                ('2p', rp, (91*rp - 97)/3*exp(-rp))):
    assert abs(tail(s, R) - c) < 1e-12
for R in (1.0, 3.0, 8.0):
    assert abs(tail('2s', R) - tail('2p', R) - exp(-R)*R**3*(R-2)/12) < 1e-13
for s, lo, hi, want in (('1s', .5, 10, 2), ('2s', 3, 20, 8), ('2p', .3, 2, rm), ('2p', 3, 15, rp)):
    assert abs(brentq(sp.lambdify(r, sp.diff(u[s], r, 2), 'math'), lo, hi) - want) < 1e-9

# Cartesian wave functions: zero of -Lap(psi)/(2 psi), and 3D tail quadrature
x, y, z = sp.symbols('x y z', real=True)
rr = sp.sqrt(x*x + y*y + z*z)
psi = [('1s', sp.exp(-rr)/sp.sqrt(sp.pi)),
       ('2s', (2-rr)*sp.exp(-rr/2)/sp.sqrt(32*sp.pi)),
       ('2p', z*sp.exp(-rr/2)/sp.sqrt(32*sp.pi)),
       ('2p', (x + sp.I*y)*sp.exp(-rr/2)/sp.sqrt(64*sp.pi))]
lap = lambda f: sp.diff(f, x, 2) + sp.diff(f, y, 2) + sp.diff(f, z, 2)
pt = lambda R, th: (R*sin(th)*cos(.7), R*sin(th)*sin(.7), R*cos(th))
for s, f in psi:
    n = nl[s][0]
    T = sp.lambdify((x, y, z), -lap(f)/(2*f), 'numpy')
    F = sp.lambdify((x, y, z), f, 'numpy')
    for th in (0.4, 1.1):
        root = brentq(lambda R: float(np.real(T(*pt(R, th)))), n*n, 5*n*n)
        assert abs(root - 2*n*n) < 1e-8
        assert abs(T(*pt(3.0, th)) - (1/3 - 1/(2*n*n))) < 1e-10
    val = dblquad(lambda th, R: 2*pi*R*R*sin(th)*abs(F(*pt(R, th)))**2, 2*n*n, 70, 0, pi)[0]
    assert abs(val - P(s, 2*n*n)) < 1e-7   # default dblquad accuracy is about 1e-8

# two kinetic-energy densities of 1s
f = psi[0][1]
tL = sp.lambdify((x, y, z), -f*lap(f)/2, 'math')
tG = sp.lambdify((x, y, z), sum(sp.diff(f, q)**2 for q in (x, y, z))/2, 'math')
I = lambda g, a: quad(lambda R: 4*pi*R*R*g(*pt(R, .9)), a, 40, epsabs=1e-12, limit=200)[0]
TL, TG, TLall, TGall = I(tL, 2), I(tG, 2), I(tL, 0), I(tG, 0)
assert abs(TL + 1.5*exp(-4)) < 1e-9 and abs(TG - 6.5*exp(-4)) < 1e-9
assert abs(TG - TL - 8*exp(-4)) < 1e-9
assert abs(TLall - .5) < 1e-9 and abs(TGall - .5) < 1e-9

# classical orbits from Newton's equations: radius where the radial velocity vanishes
def apsis(E, L2, r0, sign):
    vr = sign*sqrt(2*(E + 1/r0) - L2/r0**2)
    rhs = lambda t, w: [w[2], w[3], -w[0]/np.hypot(w[0], w[1])**3, -w[1]/np.hypot(w[0], w[1])**3]
    ev = lambda t, w: w[0]*w[2] + w[1]*w[3]
    ev.terminal = True
    sol = solve_ivp(rhs, (0, 60), [r0, 0, vr, sqrt(L2)/r0], method='DOP853',
                    events=ev, rtol=1e-11, atol=1e-12)
    return float(np.hypot(*sol.y_events[0][0][:2]))
assert abs(apsis(-.5, 0, 1, 1) - 2) < 1e-7
apo = [apsis(-.125, L2, 4, 1) for L2 in (0, .5, 2, 3.5)]
assert abs(apo[0] - 8) < 1e-7 and abs(apo[2] - rp) < 1e-7
assert all(a > b for a, b in zip(apo, apo[1:]))
assert abs(apsis(-.125, 2, 4, -1) - rm) < 1e-7

# finite-difference diagonalization; O(h^2) errors near 1e-5 set the tolerances
def fd(n, l, Z, mu, h, rmax):
    g = h*np.arange(1, int(rmax/h))
    V = lambda q: -Z/q + l*(l+1)/(2*mu*q*q)
    k = n - l - 1
    w, v = eigh_tridiagonal(1/(mu*h*h) + V(g), -np.ones(len(g)-1)/(2*mu*h*h),
                            select='i', select_range=(k, k))
    E, G = w[0], np.r_[0, g]
    c = cumulative_trapezoid(np.r_[0, v[:, 0]**2], G, initial=0)
    c /= c[-1]
    tl = lambda R: 1 - np.interp(R, G, c)
    RA = brentq(lambda q: E + Z/q, 1e-2, rmax)
    out = [E, RA, tl(RA)]
    if l:
        mid = l*(l+1)/(mu*Z)
        ri, ro = brentq(lambda q: E-V(q), 1e-3, mid), brentq(lambda q: E-V(q), mid, rmax)
        out += [ri, ro, 1 - tl(ri), tl(ro)]
    return out
FD = {}
for Z, mu, h, rmax in ((1, 1., .005, 70), (3, .7, .002, 40)):
    for s, (n, l) in nl.items():
        o = FD[s, Z] = fd(n, l, Z, mu, h, rmax)
        assert abs(o[0]/(-mu*Z*Z/(2*n*n)) - 1) < 5e-5
        assert abs(o[1]*mu*Z/(2*n*n) - 1) < 5e-5
        assert abs(o[2] - P(s, 2*n*n)) < 5e-5
        if l:
            assert abs(o[3]*mu*Z - rm) < 3e-4 and abs(o[4]*mu*Z - rp) < 3e-4
            assert abs(o[5] - (1 - P(s, rm))) < 5e-5 and abs(o[6] - P(s, rp)) < 5e-5

print(f"bohr = {a0:.6f} angstrom; hartree = {Ha:.4f} eV")
print(f"exp(-4) = {exp(-4):.7f}; exp(-8) = {exp(-8):.6e}")
for s, (n, l) in nl.items():
    R = 2.0*n*n
    print(f"{s}: E = {-Ha/(2*n*n):.4f} eV, <r> = {mean[s]*a0:.4f} angstrom ({mean[s]:.3f} bohr)")
    print(f"{s}: energy limit = {R:.0f} bohr = {R*a0:.4f} angstrom")
    print(f"{s}: bracket terms {', '.join(f'{t:.4f}' for t in terms[s](R))}; sum {sum(terms[s](R)):.4f}")
    print(f"{s}: P formula {P(s, R):.6f}, quadrature {tail(s, R):.6f}, grid {FD[s, 1][2]:.5f}")
    print(f"{s}: Z=3, mu=0.7: limit {FD[s, 3][1]*a0:.4f} angstrom, grid P {FD[s, 3][2]:.5f}")
for name, R in (('r-', rm), ('r+', rp)):
    print(f"2p {name} = {R:.6f} bohr = {R*a0:.4f} angstrom")
    print(f"2p {name}: exp(-r) = {exp(-R):.6e}, bracket = {sum(terms['2p'](R)):.6f}, P beyond = {P('2p', R):.6f}")
print(f"2p P(r<r-) = {1-P('2p', rm):.6f}, grid {FD['2p', 1][5]:.5f}")
print(f"2p P(r>r+) grid = {FD['2p', 1][6]:.5f}")
print(f"2p radially forbidden total = {1-P('2p', rm)+P('2p', rp):.6f}")
print(f"2p P(r+ < r < 8 bohr) = {P('2p', rp)-P('2p', 8.0):.6f}")
d = tail('2s', 8) - tail('2p', 8)
print(f"P2s(8)-P2p(8) = {d:.6f} = {d*exp(8):.3f} exp(-8)")
print("orbit r_max at E_2 for L^2=0,0.5,2,3.5: " + ", ".join(f"{a*a0:.4f}" for a in apo) + " angstrom")
print(f"1s outside limit: Laplacian kinetic form {TL*Ha:.4f} eV ({TL*exp(4):.3f} exp(-4) au)")
print(f"1s outside limit: gradient kinetic form {TG*Ha:.4f} eV ({TG*exp(4):.3f} exp(-4) au)")
print(f"1s surface term {(TG-TL)*Ha:.4f} eV; all space {TLall*Ha:.4f} and {TGall*Ha:.4f} eV")
print(f"m_e/mu for proton = {1+m_e/m_p:.6f}; 1s limit = {2*a0*(1+m_e/m_p):.4f} angstrom")
print("PASS")
```

Printed output:

```
bohr = 0.529177 angstrom; hartree = 27.2114 eV
exp(-4) = 0.0183156; exp(-8) = 3.354626e-04
1s: E = -13.6057 eV, <r> = 0.7938 angstrom (1.500 bohr)
1s: energy limit = 2 bohr = 1.0584 angstrom
1s: bracket terms 1.0000, 4.0000, 8.0000; sum 13.0000
1s: P formula 0.238103, quadrature 0.238103, grid 0.23810
1s: Z=3, mu=0.7: limit 0.5040 angstrom, grid P 0.23810
2s: E = -3.4014 eV, <r> = 3.1751 angstrom (6.000 bohr)
2s: energy limit = 8 bohr = 4.2334 angstrom
2s: bracket terms 1.0000, 8.0000, 32.0000, 512.0000; sum 553.0000
2s: P formula 0.185511, quadrature 0.185511, grid 0.18551
2s: Z=3, mu=0.7: limit 2.0159 angstrom, grid P 0.18551
2p: E = -3.4014 eV, <r> = 2.6459 angstrom (5.000 bohr)
2p: energy limit = 8 bohr = 4.2334 angstrom
2p: bracket terms 1.0000, 8.0000, 32.0000, 85.3333, 170.6667; sum 297.0000
2p: P formula 0.099632, quadrature 0.099632, grid 0.09963
2p: Z=3, mu=0.7: limit 2.0159 angstrom, grid P 0.09963
2p r- = 1.171573 bohr = 0.6200 angstrom
2p r-: exp(-r) = 3.098792e-01, bracket = 3.204377, P beyond = 0.992970
2p r+ = 6.828427 bohr = 3.6134 angstrom
2p r+: exp(-r) = 1.082560e-03, bracket = 174.795623, P beyond = 0.189227
2p P(r<r-) = 0.007030, grid 0.00703
2p P(r>r+) grid = 0.18923
2p radially forbidden total = 0.196257
2p P(r+ < r < 8 bohr) = 0.089594
P2s(8)-P2p(8) = 0.085878 = 256.000 exp(-8)
orbit r_max at E_2 for L^2=0,0.5,2,3.5: 4.2334, 4.0967, 3.6134, 2.8651 angstrom
1s outside limit: Laplacian kinetic form -0.7476 eV (-1.500 exp(-4) au)
1s outside limit: gradient kinetic form 3.2396 eV (6.500 exp(-4) au)
1s surface term 3.9872 eV; all space 13.6057 and 13.6057 eV
m_e/mu for proton = 1.000545; 1s limit = 1.0589 angstrom
PASS
```
